**Two six-bilayer polytypes of silicon carbide, from signs and from isometries**

The program enumerates SiC stacks from cyclic words of signs $s=\pm1$, which give the step between lateral sites A, B and C from one bilayer to the next. A word of $n$ signs is closed if its sum is a multiple of 3, and it is kept if no shorter closed cell repeats in it. For $n=2$ to 9, the program asserts that the sign algorithm gives the same counts as a search, among isometries that keep the stacking axis, for those that relate crystals built directly from site letters. It makes this comparison with Si and C kept distinct, and again with all atoms alike, as in diamond. For $n=2$ to 7 it also asserts, from Cartesian coordinates, that all eclipsed bonds are vertical and that their number equals the number of sign changes. The output shows 64 six-sign words, 22 closed words, 18 with shortest cell six, and two polytypes: $+++---$ and $++-+--$. At nine bilayers there are 10 SiC stacks but 7 diamond stacks, because reversing the order exchanges Si and C. The last part prints layer diffraction intensities, and lengths and energies for rough growth conditions.

## Verification by program

```python
"""
Result under test: silicon carbide has exactly two polytypes whose shortest
vertical translation is six bilayers: +++--- and ++-+--.

Symbols
  site p = 0, 1, 2 : lateral position A, B, C of a Si-C bilayer
  sign s = +1, -1  : step from one site to the next, modulo 3
  n                : number of bilayers in the cell
  closed word      : n signs whose sum is a multiple of 3
  a, h             : lateral lattice constant, height of one bilayer
Two stacks are the same SiC polytype if an isometry maps Si on Si and C on C.
For diamond the two kinds of atom are the same, so more stacks coincide.
The sign algorithm is compared with a search for isometries between crystals
that are built from site letters, without use of signs.
"""
from itertools import product, groupby
import numpy as np
from scipy import constants


# ---------- algorithm on cyclic sign words ----------
def is_closed(word):
    return sum(word) % 3 == 0


def shortest_closed_cell(word):
    n = len(word)
    for m in range(1, n + 1):
        if n % m == 0 and word == word[:m] * (n // m) and is_closed(word[:m]):
            return m
    raise ValueError("word is not closed")


def has_sign_period(word):
    n = len(word)
    return any(n % m == 0 and word == word[:m] * (n // m)
               for m in range(1, n))


def images(word, allow_reversal=False):
    readings = [word, word[::-1]] if allow_reversal else [word]
    return {tuple(g * s for s in r[k:] + r[:k])
            for r in readings for g in (1, -1) for k in range(len(word))}


def exact_cell_words(n):
    return [w for w in product((1, -1), repeat=n)
            if is_closed(w) and shortest_closed_cell(w) == n]


def polytypes(n, allow_reversal=False):
    return sorted({max(images(w, allow_reversal))
                   for w in exact_cell_words(n)}, reverse=True)


def sites(word):
    p, result = 0, []
    for s in word:
        result.append(p)
        p = (p + s) % 3
    return tuple(result)


def sign_text(word):
    return "".join("+" if s > 0 else "-" for s in word)


def zhdanov(word):
    return "".join(str(len(list(run))) for _, run in groupby(word))


def sign_changes(word):
    return sum(word[i] != word[i - 1] for i in range(len(word)))


# ---------- independent road: crystals and isometries ----------
# Lateral coordinates are thirds of lattice vectors at 60 degrees;
# heights are quarters of a bilayer, so all comparisons are exact.
def lateral_operations():
    operations = []
    for mirror in (False, True):
        for turns in range(6):
            columns = []
            for x, y in ((1, 0), (0, 1)):
                if mirror:
                    x, y = y, x
                for _ in range(turns):
                    x, y = -y, x + y
                columns.append((x, y))
            operations.append((columns[0][0], columns[1][0],
                               columns[0][1], columns[1][1]))
    return operations


LATERAL = lateral_operations()
assert len(set(LATERAL)) == 12


def crystal(stack, distinct_species):
    atoms = []
    for i, p in enumerate(stack):
        atoms.append((0, p, p, 4 * i))
        atoms.append((1 if distinct_species else 0, p, p, 4 * i + 3))
    return atoms


def congruent(first, second, n):
    target, height = set(second), 4 * n
    for a11, a12, a21, a22 in LATERAL:
        for flip in (1, -1):
            moved = [(s, a11 * x + a12 * y, a21 * x + a22 * y, flip * z)
                     for s, x, y, z in first]
            s0, x0, y0, z0 = moved[0]
            for s1, x1, y1, z1 in second:
                if s1 != s0:
                    continue
                dx, dy, dz = x1 - x0, y1 - y0, z1 - z0
                if all((s, (x + dx) % 3, (y + dy) % 3, (z + dz) % height)
                       in target for s, x, y, z in moved):
                    return True
    return False


def letter_stacks(n):
    for rest in product((0, 1, 2), repeat=n - 1):
        stack = (0,) + rest
        if all(stack[i] != stack[i - 1] for i in range(n)):
            yield stack


def has_shorter_vertical_translation(stack):
    n = len(stack)
    atoms = set(crystal(stack, True))
    return any({(s, x, y, (z + 4 * m) % (4 * n)) for s, x, y, z in atoms}
               == atoms for m in range(1, n))


def count_by_isometry(stacks, n, distinct_species):
    representatives = []
    for stack in stacks:
        atoms = crystal(stack, distinct_species)
        if not any(congruent(atoms, r, n) for r in representatives):
            representatives.append(atoms)
    return len(representatives)


def eclipsed_bonds(stack):
    """Return numbers of all eclipsed bonds and of vertical eclipsed bonds."""
    n, height = len(stack), np.sqrt(2 / 3)
    v1, v2 = np.array([1, 0, 0]), np.array([0.5, np.sqrt(3) / 2, 0])
    up = np.array([0, 0, 1.0])
    silicon = np.array([(i + stack[k % n] / 3) * v1
                        + (j + stack[k % n] / 3) * v2 + k * height * up
                        for k in range(-2, n + 2)
                        for i in range(-3, 4) for j in range(-3, 4)])
    carbon = silicon + 0.75 * height * up

    def neighbours(point, others):
        distance = np.linalg.norm(others - point, axis=1)
        near = others[abs(distance - 0.75 * height) < 1e-6]
        assert len(near) == 4
        return near

    total = vertical = 0
    for k in range(n):
        si = stack[k] / 3 * (v1 + v2) + k * height * up
        around_si = neighbours(si, carbon)
        for c in around_si:
            axis = (c - si) / np.linalg.norm(c - si)
            arms = []
            for centre, partner, near in ((si, c, around_si),
                                          (c, si, neighbours(c, silicon))):
                side = []
                for q in near:
                    if np.linalg.norm(q - partner) > 1e-6:
                        v = q - centre
                        v = v - (v @ axis) * axis
                        side.append(v / np.linalg.norm(v))
                arms.append(np.array(side))
            if np.max(arms[0] @ arms[1].T) > 0.99:
                total += 1
                vertical += abs(axis[2]) > 0.99
    return total, int(vertical)


# ---------- tests and table of counts ----------
print("Counts for cells of n bilayers (pure numbers)")
print("n | closed words | shortest cell n | SiC | diamond | SiC, naive rule")
exact_formula = {1: 0}
sic_count, diamond_count, naive_count = {}, {}, {}
for n in range(2, 10):
    stacks = list(letter_stacks(n))
    closed_formula = (2**n + 2 * (-1)**n) // 3
    assert len(stacks) == closed_formula
    assert sum(is_closed(w) for w in product((1, -1), repeat=n)) == len(stacks)
    exact_formula[n] = closed_formula - sum(
        exact_formula[m] for m in range(1, n) if n % m == 0)
    primitive = [s for s in stacks if not has_shorter_vertical_translation(s)]
    assert len(primitive) == exact_formula[n] == len(exact_cell_words(n))
    found = polytypes(n)
    sic_count[n] = len(found)
    diamond_count[n] = len(polytypes(n, allow_reversal=True))
    naive_count[n] = sum(not has_sign_period(w) for w in found)
    assert count_by_isometry(primitive, n, True) == sic_count[n]
    assert count_by_isometry(primitive, n, False) == diamond_count[n]
    print(f"{n} | {closed_formula} | {exact_formula[n]} | {sic_count[n]} | "
          f"{diamond_count[n]} | {naive_count[n]}")

assert sic_count[6] == 2
assert all(sic_count[n] == diamond_count[n] for n in range(2, 9))
assert sic_count[9] > diamond_count[9]
assert naive_count[3] < sic_count[3] and naive_count[9] < sic_count[9]

for n in range(2, 8):
    for word in polytypes(n):
        total, vertical = eclipsed_bonds(sites(word))
        assert total == vertical == sign_changes(word)

# A nine-bilayer stack that differs from its own reversed reading.
polar_word = next(w for w in polytypes(9) if w[::-1] not in images(w))
forward = sites(polar_word)
backward = sites(polar_word[::-1])
assert not congruent(crystal(forward, True), crystal(backward, True), 9)
assert congruent(crystal(forward, False), crystal(backward, False), 9)
print("Nine-bilayer SiC stack distinct from its reverse:",
      sign_text(polar_word))

# ---------- the six-bilayer case ----------
six = polytypes(6)
assert [sign_text(w) for w in six] == ["+++---", "++-+--"]
all_words = list(product((1, -1), repeat=6))
closed_words = [w for w in all_words if is_closed(w)]
print("Six bilayers: all sign words:", len(all_words))
print("Six bilayers: closed words:", len(closed_words))
print("Six bilayers: closed words with sum zero:",
      sum(sum(w) == 0 for w in closed_words))
for m in (2, 3):
    print(f"Six bilayers: words that repeat a {m}-bilayer cell:",
          sum(shortest_closed_cell(w) == m for w in closed_words))
print("Six bilayers: words left:", len(exact_cell_words(6)))
assert sum(len(images(w)) for w in six) == len(exact_cell_words(6))

intensity_rows = []
for number, word in enumerate(six, 1):
    stack = sites(word)
    eclipsed, _ = eclipsed_bonds(stack)
    letters = "".join("ABC"[p] for p in stack)
    print(f"Structure {number}: signs {sign_text(word)}, sites {letters}, "
          f"Zhdanov {zhdanov(word)}")
    print(f"Structure {number}: orbit size {len(images(word))}, "
          f"eclipsed vertical bonds {eclipsed} of 6 = {eclipsed / 6:.3f}")
    layer = np.arange(6)
    row = [abs(np.sum(np.exp(2j * np.pi * (np.array(stack) / 3
                                         + l * layer / 6))))**2
           for l in range(6)]
    intensity_rows.append(row)
    print(f"Structure {number}: layer intensity of 10.l, l = 0 to 5:",
          " ".join(f"{abs(value):.2f}" for value in row))
assert np.max(abs(np.array(intensity_rows[0]) - intensity_rows[1])) > 1

# ---------- sizes for rough SiC growth conditions ----------
a_nm = 0.31                 # rough lateral lattice constant
offcut_deg = 4.0            # rough wafer offcut
growth_K, room_K = 1900.0, 300.0
expansion_per_K = 5e-6      # rough mean linear expansion
ratio_excess = 0.002        # rough departure from the ideal h/a
energy_meV = 1.0            # rough polytype energy difference per Si-C pair

h_nm = np.sqrt(2 / 3) * a_nm
cell_nm = 6 * h_nm
repeat_nm = cell_nm / np.tan(np.radians(offcut_deg))
thermal_meV = constants.k * growth_K / constants.e * 1e3
pairs = thermal_meV / energy_meV
pair_area_nm2 = np.sqrt(3) / 2 * a_nm**2
expansion = expansion_per_K * (growth_K - room_K)

print(f"Rough lateral lattice constant: {a_nm:.2f} nm")
print(f"Ideal bilayer height: {h_nm:.3f} nm")
print(f"Height of either six-bilayer cell: {cell_nm:.2f} nm")
print(f"Rough offcut: {offcut_deg:.0f} degrees")
print(f"Lateral repeat of surface terminations: {repeat_nm:.1f} nm")
print(f"Rough growth temperature: {growth_K:.0f} K")
print(f"Reference room temperature: {room_K:.0f} K")
print(f"Rough linear expansion: {expansion_per_K:.0e} per K")
print(f"Neglected thermal expansion: {100 * expansion:.1f} %, "
      f"{cell_nm * expansion:.3f} nm per cell")
print(f"Neglected axial-ratio excess (rough): {100 * ratio_excess:.1f} %, "
      f"{cell_nm * ratio_excess:.3f} nm per cell")
print(f"Rough polytype energy difference: {energy_meV:.0f} meV per pair")
print(f"Thermal energy kT at growth: {thermal_meV:.0f} meV")
print(f"Si-C pairs whose energy difference equals kT: {pairs:.0f}")
print(f"Area per Si-C pair in one bilayer: {pair_area_nm2:.4f} nm^2")
print(f"Bilayer area holding these pairs: {pairs * pair_area_nm2:.0f} nm^2")

print("no test failed")
```

It prints:

```
Counts for cells of n bilayers (pure numbers)
n | closed words | shortest cell n | SiC | diamond | SiC, naive rule
2 | 2 | 2 | 1 | 1 | 1
3 | 2 | 2 | 1 | 1 | 0
4 | 6 | 4 | 1 | 1 | 1
5 | 10 | 10 | 1 | 1 | 1
6 | 22 | 18 | 2 | 2 | 2
7 | 42 | 42 | 3 | 3 | 3
8 | 86 | 80 | 6 | 6 | 6
9 | 170 | 168 | 10 | 7 | 9
Nine-bilayer SiC stack distinct from its reverse: +++++-+--
Six bilayers: all sign words: 64
Six bilayers: closed words: 22
Six bilayers: closed words with sum zero: 20
Six bilayers: words that repeat a 2-bilayer cell: 2
Six bilayers: words that repeat a 3-bilayer cell: 2
Six bilayers: words left: 18
Structure 1: signs +++---, sites ABCACB, Zhdanov 33
Structure 1: orbit size 6, eclipsed vertical bonds 2 of 6 = 0.333
Structure 1: layer intensity of 10.l, l = 0 to 5: 0.00 3.00 9.00 12.00 9.00 3.00
Structure 2: signs ++-+--, sites ABCBCB, Zhdanov 2112
Structure 2: orbit size 12, eclipsed vertical bonds 4 of 6 = 0.667
Structure 2: layer intensity of 10.l, l = 0 to 5: 3.00 3.00 3.00 21.00 3.00 3.00
Rough lateral lattice constant: 0.31 nm
Ideal bilayer height: 0.253 nm
Height of either six-bilayer cell: 1.52 nm
Rough offcut: 4 degrees
Lateral repeat of surface terminations: 21.7 nm
Rough growth temperature: 1900 K
Reference room temperature: 300 K
Rough linear expansion: 5e-06 per K
Neglected thermal expansion: 0.8 %, 0.012 nm per cell
Neglected axial-ratio excess (rough): 0.2 %, 0.003 nm per cell
Rough polytype energy difference: 1 meV per pair
Thermal energy kT at growth: 164 meV
Si-C pairs whose energy difference equals kT: 164
Area per Si-C pair in one bilayer: 0.0832 nm^2
Bilayer area holding these pairs: 14 nm^2
no test failed
```
